# Relativity in the coinage metals and the ionic cycle of CsAu

## Problem

Copper, silver and gold atoms have a closed d shell and one outer s electron. CsAu crystallises in the CsCl structure and is a semiconductor, although both elements are metals. Define

$$IE=E(M^+)-E(M),\qquad EA=E(M)-E(M^-),$$

so that a positive $EA$ means the anion has the lower energy.

1. Set up radial equations for these atoms with and without relativity, leaving out spin-orbit coupling.
2. Find $IE$ and $EA$ of Cu, Ag and Au from total energies. How large is the relativistic change, and which orbitals cause it?
3. Build a Born-Haber cycle for CsAu. What does it say about the ionic picture, and what does it leave open?

Use the spin-polarised local density approximation (LDA: Slater exchange, VWN correlation) and a point nucleus. For the crystal take a nearest-neighbour distance $d=3.7$ Å and sublimation energies of 0.8 eV (Cs) and 3.8 eV (Au), all rough values, and a chosen Born exponent $n=10$.

## Hints

- **Part 1.** Write the radial Dirac equations as a stationary condition. Find the one term that depends on the sign of $\kappa$.
- **Part 2.** The configurations $d^{10}$, $d^{10}s^1$ and $d^{10}s^2$ all have spherical densities. To find the cause, switch relativity on for some values of $l$ only.
- **Part 3.** Go through free atoms and then free ions. Fix the repulsion constant by requiring equilibrium at $d$.

## Solution

### 1. Radial equations

In atomic units, with the orbital energy $\varepsilon$ measured from the rest energy, the large and small radial functions $u$ and $Q$ obey

$$Vu+c\left(-Q'+\frac{\kappa}{r}Q\right)=\varepsilon u,\qquad c\left(u'+\frac{\kappa}{r}u\right)+(V-2c^2)Q=\varepsilon Q .$$

Here $\kappa=l$ for $j=l-\tfrac12$ and $\kappa=-(l+1)$ for $j=l+\tfrac12$. Both equations follow from making

$$F=\int\left[Vu^2+2cQ\left(u'+\frac{\kappa}{r}u\right)+(V-2c^2)Q^2-\varepsilon(u^2+Q^2)\right]dr$$

stationary: varying $Q$ gives the second, and varying $u$, with one integration by parts, gives the first.

Now write $Q=(f'+\kappa f/r)/(2c)$ with an auxiliary function $f$. The product term becomes

$$\int\left(f'+\frac{\kappa f}{r}\right)\left(u'+\frac{\kappa u}{r}\right)dr=\int\left[f'u'+\frac{\kappa(fu)'}{r}+\frac{\kappa^2fu}{r^2}\right]dr=\int\left[f'u'+\frac{\kappa(\kappa+1)}{r^2}fu\right]dr,$$

because $\int (fu)'/r\,dr=\int fu/r^2\,dr$ when the boundary terms vanish. Both values of $\kappa$ give $\kappa(\kappa+1)=l(l+1)$. The same holds for $\int Q^2dr$. The one term that tells the two $j$ apart is therefore

$$\frac{1}{4c^2}\int V\left(f'+\frac{\kappa f}{r}\right)^2dr .$$

To remove spin-orbit coupling, average it over $\kappa$ with the weights $(l+1)/(2l+1)$ and $l/(2l+1)$, which are the shares of states with each $j$. The averages are

$$\langle\kappa\rangle=\frac{-(l+1)^2+l^2}{2l+1}=-1,\qquad \langle\kappa^2\rangle=\frac{(l+1)^3+l^3}{2l+1}=l^2+l+1 .$$

Expanding the square and inserting them gives

$$\left\langle\left(f'+\frac{\kappa f}{r}\right)^2\right\rangle=\left(f'-\frac fr\right)^2+\frac{l(l+1)}{r^2}f^2 .$$

For s orbitals $\kappa=-1$ is the sole value, so the average changes nothing.

With $T=-\tfrac12\,d^2/dr^2+l(l+1)/2r^2$, $A=V-\varepsilon$ and $g=f'-f/r$, the averaged functional is

$$\bar F=\int\left[Au^2+2uTf-fTf+\frac{A}{4c^2}\left(g^2+\frac{l(l+1)}{r^2}f^2\right)\right]dr .$$

The $\varepsilon Q^2$ term takes the same form as the $VQ^2$ term because $\int g^2dr=\int f'^2dr$ (the case $\kappa=-1$ above). Varying $u$, and then $f$ with one integration by parts, gives the spin-free radial equations

$$Tf+Vu=\varepsilon u,\qquad T(u-f)+\frac{1}{4c^2}\left[-(Ag)'-\frac{Ag}{r}+\frac{l(l+1)}{r^2}Af\right]=0 .$$

For $c\to\infty$ the second gives $f=u$ and the first becomes the radial Schrödinger equation.

**Nonrelativistic limit.** For $c\to\infty$ the terms with $VQ^2$ and $\varepsilon Q^2$ vanish. What remains of the kinetic part is $\int g_fg_u\,dr-\tfrac12\int g_f^2\,dr$, where $g_f=f'+\kappa f/r$ and likewise for $g_u$. It is stationary at $f=u$, where it equals $\tfrac12\int[u'^2+l(l+1)u^2/r^2]dr$, the Schrödinger kinetic energy.

**Sign of the leading correction.** Since $F$ is stationary, the first-order shift in a fixed potential follows by setting $f=u$, with $u$ normalised. For an s orbital

$$\Delta\varepsilon=\frac{1}{4c^2}\int (V-\varepsilon)\left(u'-\frac ur\right)^2dr .$$

For hydrogen 1s, $u=2re^{-r}$ and $u'-u/r=-u$, so $\Delta\varepsilon=\langle V-\varepsilon\rangle/4c^2=(-1+\tfrac12)/4c^2=-1/8c^2$. Regions with $V<\varepsilon$ lower the level, and near a heavy nucleus $V$ is very deep. For gold $(Z/c)^2\approx0.33$ is not small, so this formula serves for the sign and the full equations are solved for the numbers.

### 2. Total energies

Each orbital moves in $V_\sigma=-Z/r+v_\sigma$, where $v_\sigma$ is the Hartree plus exchange-correlation potential for spin $\sigma$. In the Hartree part, a spherical shell of charge at $r'$ produces the potential $1/\max(r,r')$ per unit charge. The sum of occupied levels contains $\int v_\sigma n_\sigma$, which is not the interaction energy. Removing it and adding the correct terms gives

$$E=\sum_i f_i\varepsilon_i-\sum_\sigma\int v_\sigma n_\sigma\,d^3r+E_H+E_{xc},$$

with occupations $f_i$. For relativistic gold the three total energies yield

$$IE=(-19016.32777+19016.69213)\times27.21139=9.915\ \text{eV},$$

$$EA=(-19016.69213+19016.78842)\times27.21139=2.620\ \text{eV}.$$

In hartree these are 0.3644 and 0.0963. The absolute totals are not converged to the digits shown: for nonrelativistic gold, a fine radial grid lowers all three by about 0.014 hartree. The differences are stable to about 0.003 eV. All results, in eV:

| Atom | $IE$ nonrel. | $IE$ rel. | $EA$ nonrel. | $EA$ rel. |
|---|---|---|---|---|
| Cu | 8.39 | 8.63 | 1.50 | 1.60 |
| Ag | 7.66 | 8.26 | 1.36 | 1.61 |
| Au | 7.76 | 9.91 | 1.50 | 2.62 |

Without relativity the $IE$ of gold would be close to that of silver and its $EA$ close to that of copper. With it, $IE$ of gold rises by 2.16 eV and $EA$ by 1.12 eV, against 0.60 and 0.25 eV in silver. The mean radius of the gold 6s orbital shrinks from 1.74 to 1.50 Å, or by 14 %, which makes it slightly smaller than the 4s orbital of copper (1.52 Å).

**Cause.** Relativity in the s equations alone changes $IE$ and $EA$ of gold by $+2.54$ and $+1.31$ eV. Relativity in the p, d and f equations alone changes them by $-0.23$ and $-0.07$ eV. The s equations thus drive the effect. These runs include the inner s shells and the response of all other shells, so they do not isolate the 6s orbital. They also do not separate the p, d and f shells from one another, so the origin of the small negative part is left open. The two parts do not add up to the full change, because the shells respond to each other.

**Reliability.** For the closed-shell ions Au⁺ and Au⁻, spin-orbit coupling can be included directly. It changes the sum $IE+EA$ by 0.03 eV, which does not fix its effect on each separately. The larger error lies elsewhere: measured values for gold are roughly 9.2 and 2.3 eV, so the model is too high by about 0.7 and 0.3 eV, about 1.0 eV in the sum, which spin-orbit coupling cannot account for. No other density functional is tested here, so the source of this excess is left open. The anions also need care, because their occupied outer s level is positive in LDA, $+0.28$ eV for 6s in relativistic spin-free Au⁻. In Cu⁻ the 3d level is positive as well, and with relativity (about $+1.1$ eV) it lies above 4s (about $+0.8$ eV). The $EA$ values therefore belong to a finite basis; the second variation explains this.

### 3. The cycle

**Madelung constant.** Let $k=e^2/4\pi\epsilon_0=14.3996$ eV Å. An ion in the lattice has electrostatic energy $-\alpha k/d$, the same on both sublattices. A formula unit has two ions, and each pair must be counted once, so its energy is $\tfrac12\cdot2\cdot(-\alpha k/d)=-\alpha k/d$.

The bare sum over $1/r$ converges only conditionally, so split $1/r=\operatorname{erfc}(sr)/r+\operatorname{erf}(sr)/r$. The second part is the potential of Gaussian charges. Summed over the whole neutral lattice, its Fourier terms carry the factor $e^{-G^2/4s^2}$. With the cube edge as unit length, $G\ge2\pi$, and $s=0.6$ makes them negligible. That sum includes the ion at the origin, whose term $q_0\,2s/\sqrt\pi$ must be subtracted. For an anion at the origin, $q_0=-1$ and

$$\alpha=\frac{\sqrt3}{2}\left[\sum_{j\ne0}q_j\frac{\operatorname{erfc}(sr_j)}{r_j}+\frac{2s}{\sqrt\pi}\right]=1.7627,$$

where $\sqrt3/2$ is the nearest-neighbour distance.

**Lattice energy.** Add a repulsion $B/d^n$:

$$E(d)=-\frac{\alpha k}{d}+\frac{B}{d^n},\qquad E'(d)=\frac{\alpha k}{d^2}-\frac{nB}{d^{n+1}}=0\ \Rightarrow\ B=\frac{\alpha k\,d^{\,n-1}}{n}.$$

There $E''=\alpha k(n-1)/d^3>0$ for $n>1$, so this is a minimum. The energy released when free ions form the solid is

$$U=-E(d)=\frac{\alpha k}{d}\left(1-\frac1n\right)=\frac{1.7627\times14.3996}{3.7}\times0.9=6.17\ \text{eV}.$$

**From free atoms.** The same relativistic method gives $IE(\text{Cs})=4.11$ eV. Moving an electron from Cs to a distant Au costs $4.11-2.62=1.49$ eV, and the lattice repays it:

$$\Delta E_{\text{atoms}}=IE(\text{Cs})-EA(\text{Au})-U=1.49-6.17=-4.69\ \text{eV}$$

(from unrounded terms).

**From the elements.** Both metals must first be turned into atoms:

$$\Delta E_f=0.8+3.8-4.69\approx-0.1\ \text{eV}.$$

This sign is not settled. With $d=3.6$ Å and $n=12$ the result is $-0.4$ eV; with $d=3.8$ Å and $n=8$ it is $+0.2$ eV. Dispersion, covalency, thermal and zero-point terms are missing as well, and the ion energies carry errors of their own. The computed $EA(\text{Au})$ lies about 0.3 eV above the measured value and the computed $IE(\text{Cs})$ about 0.2 eV above the measured 3.9 eV. These errors partly cancel in the difference, leaving the transfer cost about 0.1 eV too low, which is as large as $|\Delta E_f|$ itself.

**Role of relativity.** Keep the spacing and the sublimation energies, and insert nonrelativistic ion energies. The transfer then costs $3.95-1.50=2.45$ eV, and $\Delta E_f$ becomes $+0.9$ eV. The difference of 0.96 eV is the gain in $EA(\text{Au})$, 1.12 eV, less the rise in $IE(\text{Cs})$, 0.16 eV; in the complete-basis limit of LDA it would be about 0.90 eV (second variation). This is not a full nonrelativistic cycle, since the cohesion of gold and the crystal spacing would change too.

**What follows for CsAu.** In this model the ionic solid lies within a few tenths of an eV of the separate metals. Relativity lowers the cost of forming the ion pair by about 1 eV; whether it lowers $\Delta E_f$ by as much is open, because its effect on the cohesion of gold and on the spacing is not computed. The ions have closed shells, Cs⁺ $5p^6$ and Au⁻ $5d^{10}6s^2$, so the bands derived from these shells can be completely filled. That is consistent with a semiconductor, but it does not prove one: filled and empty bands could still overlap, and a total-energy cycle gives no gap.

## Variations

**1. Replace gold by silver or copper at the same spacing.** Only $EA$ changes in $\Delta E_{\text{atoms}}$, which becomes $-3.68$ eV for silver and $-3.67$ eV for copper. Gold is favoured over silver by $2.62-1.61=1.01$ eV. This isolates the role of the affinity. It does not predict the stability of the other compounds, which would need their own spacings and sublimation energies.

**2. Obtain $IE$ and $EA$ from orbital levels.** Let the outer s occupation $f$ vary continuously. The energy is stationary under changes of the normalised orbitals, so only the explicit dependence on $f$ contributes, and $dE/df=\varepsilon(f)$ (Janak's relation). Filling the first s electron leads from cation to atom, and filling the second leads from atom to anion:

$$IE=-\int_0^1\varepsilon_\uparrow(f)\,df,\qquad EA=-\int_0^1\varepsilon_\downarrow(f)\,df .$$

For gold the integrals give 9.915 and 2.620 eV, in agreement with the total energies; the numerical check tests this.

The second integral also shows how a positive $EA$ can coexist with a positive anion level. $EA$ is positive because $\varepsilon_\downarrow$ is negative on average, yet $\varepsilon_\downarrow(1)=+0.28$ eV. Near $f=1$ the energy thus rises with $f$, and a complete basis would let a fraction of an electron escape. The basis used here holds it: one more diffuse s function changes the relativistic $EA$ of Cu and Au by at most 0.0003 eV. The values are stable against that extension, but they are not the complete-basis limit of LDA. That limit adds at least $\int_{f^*}^1\varepsilon_\downarrow\,df$ to $EA$, where $\varepsilon_\downarrow(f^*)=0$. This is about 0.07 eV for nonrelativistic Au, 0.08 to 0.09 eV for Cu, and about 0.01 eV for relativistic Au. The relativistic rise of $EA(\text{Au})$ would then be about 1.06 eV instead of 1.12 eV.

## Computed values

```
speed of light 137.0360 a.u.; hartree 27.21139 eV
hydrogenic Z=79 largest relative error 1.1e-06
Na total energy radial -161.38602, 3D -161.38602 hartree
Cu IE nonrel 8.387, rel 8.631, shift 0.244 eV
Cu EA nonrel 1.496, rel 1.600, shift 0.105 eV
Cu valence s mean radius nonrel 1.549, rel 1.519 angstrom, contraction 2.0 %
Cu- highest s level nonrel 0.851, rel 0.825 eV
Ag IE nonrel 7.664, rel 8.261, shift 0.598 eV
Ag EA nonrel 1.363, rel 1.612, shift 0.249 eV
Ag valence s mean radius nonrel 1.720, rel 1.636 angstrom, contraction 4.9 %
Ag- highest s level nonrel 0.825, rel 0.778 eV
Au IE nonrel 7.759, rel 9.915, shift 2.156 eV
Au EA nonrel 1.495, rel 2.620, shift 1.125 eV
Au valence s mean radius nonrel 1.744, rel 1.498 angstrom, contraction 14.1 %
Au- highest s level nonrel 0.765, rel 0.276 eV
Au nr E(+) -17860.49716, E(0) -17860.78230, E(-) -17860.83725 hartree
Au rel E(+) -19016.32777, E(0) -19016.69213, E(-) -19016.78842 hartree
Cs IE nonrel 3.949, rel 4.109 eV
Au from level integral: IE 9.915, EA 2.620 eV
largest EA change, extra diffuse function 0.0003 eV
Au shifts, relativity in s only: IE 2.538, EA 1.313 eV
Au shifts, relativity in pdf only: IE -0.231, EA -0.074 eV
Au spin-orbit change of IE+EA 0.033 eV
Madelung constant 1.76267, direct sum 1.76316
input distance 3.7 angstrom (rough), Born exponent 10
input sublimation Cs 0.8, Au 3.8 eV (rough)
Coulomb constant 14.3996 eV angstrom
point-ion attraction 6.860 eV
lattice energy U 6.174 eV
ion-pair cost IE(Cs)-EA(Au) rel 1.489, nonrel 2.454 eV
CsCu model, same spacing, from atoms -3.665 eV
CsAg model, same spacing, from atoms -3.677 eV
CsAu model, same spacing, from atoms -4.685 eV
CsAu from atoms, nonrel ion energies -3.720 eV
CsAu from elements -0.085 eV
CsAu from elements, nonrel ion energies 0.880 eV
CsAu from elements, d=3.6 n=12: -0.374 eV
CsAu from elements, d=3.8 n=8: 0.244 eV
```
